\section{Zero-variance zero-bias estimator of the force on a nucleus}

\subsection{Premises and notation}

We use Hartree atomic units and treat $N$ nonrelativistic electrons in the field of fixed point nuclei. The force is sought on nucleus $A$, of charge $Z$, along the $x$ axis, and $\lambda=X_A$ is the corresponding nuclear coordinate. The vector $\mathbf r_i=(x_i,y_i,z_i)$, of length $r_i$, is the position of electron $i$ relative to $A$. Derivatives with respect to $\lambda$ are taken at fixed laboratory positions of the electrons and of the other nuclei, so that $\partial x_i/\partial\lambda=-1$ and $\partial r_i/\partial\lambda=-x_i/r_i$.

The Hamiltonian is $H=-\frac12\sum_i\nabla_i^2+V$, where $V$ is the sum of all Coulomb interactions. Its $\lambda$-dependent terms are $-Z\sum_i 1/r_i$ and $Z\sum_{B\ne A}Z_B/R_{AB}$, with $Z_B$ the charge of nucleus $B$ and $R_{AB}$ its distance from $A$. The force operator is therefore the multiplicative operator
\begin{equation}
F=-\frac{\partial H}{\partial\lambda}=F_{\mathrm n}+Z\sum_{i=1}^{N}\frac{x_i}{r_i^3},
\qquad
F_{\mathrm n}=Z\sum_{B\ne A}Z_B\,\frac{X_A-X_B}{R_{AB}^3}.
\label{eq:force}
\end{equation}
The derivation rests on three premises.
\begin{enumerate}
\item[(i)] Wave functions are real and antisymmetric in the electrons of each spin. The ground state $\Psi_0$ is normalised and nondegenerate, and both $\Psi_0$ and its energy $E_0$ are differentiable in $\lambda$. The quantity sought is $F_0=-dE_0/d\lambda$.
\item[(ii)] Configurations are drawn from $\Psi^2$, as in variational Monte Carlo, where the trial function $\Psi$ is normalised and its zeros form a set of measure zero. Both $\Psi$ and $\Psi_0$ are smooth except where two particles meet. There, with $r$ the distance between the two particles, the functions and their gradients are bounded and their Laplacians are $O(1/r)$. No cusp condition is imposed on $\Psi$.
\item[(iii)] An auxiliary function $\Phi$ and the function $\Phi_0=-\partial\Psi_0/\partial\lambda$ are smooth away from the same points. Near them they are bounded, with gradients $O(1/r)$ and Laplacians $O(1/r^2)$. All four functions and their derivatives decay at least exponentially at large distance.
\end{enumerate}
We write $\langle u|v\rangle=\int uv$ for the integral over all electron coordinates. A function $O$ of the configuration has the mean $\langle O\rangle=\int\Psi^2O$ and the variance $\sigma^2(O)=\langle O^2\rangle-\langle O\rangle^2$. The average of $M$ independent samples has the standard error $\sigma(O)/\sqrt M$ when the variance is finite. The local energy and the variational energy are
\begin{equation}
E_L=\frac{H\Psi}{\Psi},\qquad E=\langle E_L\rangle=\langle\Psi|H|\Psi\rangle .
\end{equation}
The bias of a force estimator is its mean minus $F_0$. The errors of the trial and auxiliary functions are
\begin{equation}
\delta=\Psi-\Psi_0,\qquad \eta=\Phi-\Phi_0 ,
\end{equation}
and a term is called of first or second order when it contains one or two factors from the pair $\delta,\eta$.

The symmetry of $H$ has to be established for these functions, because those of premise (iii) may be discontinuous at a nucleus. Let $u$ be of the type described in (ii) and $v$ of either type. The potential cancels in the difference
\begin{equation}
uHv-vHu=-\frac12\sum_i\nabla_i\cdot\left(u\nabla_iv-v\nabla_iu\right).
\end{equation}
We integrate over the region in which all interparticle distances exceed $\epsilon$ and apply the divergence theorem. The surface at infinity contributes nothing because of the exponential decay. Each inner surface has an area $O(\epsilon^2)$ and carries a flux density $O(1/\epsilon)$, so its contribution vanishes as $\epsilon\to0$. The volume integrals converge, since $1/r^2$ is integrable in three dimensions. Hence
\begin{equation}
\langle u|H|v\rangle=\langle v|H|u\rangle .
\label{eq:sym}
\end{equation}

\subsection{Variance and bias of the bare estimator}

Differentiating $H\Psi_0=E_0\Psi_0$ with respect to $\lambda$ gives $-F\Psi_0-H\Phi_0=-F_0\Psi_0-E_0\Phi_0$, that is,
\begin{equation}
(H-E_0)\Phi_0=-(F-F_0)\Psi_0 .
\label{eq:response}
\end{equation}
The scalar product of the left side with $\Psi_0$ vanishes by Eq.~\eqref{eq:sym}. This yields the Hellmann--Feynman theorem, $F_0=\langle\Psi_0|F|\Psi_0\rangle$, and makes $F$ itself an estimator of the force, which we call the bare estimator.

Its variance is governed by the square of the sum in Eq.~\eqref{eq:force}. The cross terms are integrable, because their two singular factors belong to different electrons. The diagonal terms are not. Let $n(\mathbf r)$ be the electron density of $\Psi$, and exclude a sphere of radius $\epsilon$ around $A$. The integral of $x^2/r^2$ over directions is $4\pi/3$, so that for $\epsilon\to0$
\begin{equation}
Z^2\int_{r>\epsilon}n(\mathbf r)\,\frac{x^2}{r^6}\,d^3r\sim\frac{C}{\epsilon},
\qquad C=\frac{4\pi}{3}Z^2n(0).
\label{eq:diverge}
\end{equation}
The variance of $F$ is thus infinite whenever the density at the nucleus is nonzero.

For the bias we insert $\Psi=\Psi_0+\delta$ in $\langle\Psi|F-F_0|\Psi\rangle$. The term without $\delta$ vanishes by the Hellmann--Feynman theorem, and Eq.~\eqref{eq:response} transforms the cross term:
\begin{equation}
\langle F\rangle-F_0=-2\langle\Phi_0|H-E_0|\delta\rangle+\langle\delta|F-F_0|\delta\rangle .
\label{eq:barebias}
\end{equation}
This bias is of first order. In the same expansion of the energy the cross term vanishes, because $(H-E_0)\Psi_0=0$, and the error is of second order:
\begin{equation}
E-E_0=\langle\delta|H-E_0|\delta\rangle .
\label{eq:energy}
\end{equation}
We now add two terms to $F$, one to remove the divergence \eqref{eq:diverge} and one to remove the first term of Eq.~\eqref{eq:barebias}.

\subsection{A term of zero mean}

For any auxiliary function define
\begin{equation}
F_{\mathrm{ZV}}=F+\frac{(H-E_L)\Phi}{\Psi}.
\label{eq:zv}
\end{equation}
Since $E_L\Psi=H\Psi$, the mean of the added term is
\begin{equation}
\left\langle\frac{(H-E_L)\Phi}{\Psi}\right\rangle
=\langle\Psi|H|\Phi\rangle-\langle\Phi|H|\Psi\rangle=0
\label{eq:zeromean}
\end{equation}
by Eq.~\eqref{eq:sym}. Therefore $\langle F_{\mathrm{ZV}}\rangle=\langle F\rangle$ for every $\Phi$, and $\Phi$ can be chosen to reduce the variance without changing the mean. If $\Psi=\Psi_0$ and $\Phi=\Phi_0$, then $E_L=E_0$, and Eq.~\eqref{eq:response} gives $F_{\mathrm{ZV}}=F_0$ at every configuration where it is defined. This is the zero-variance property.

\subsection{Cancellation of the singularity}

Take $\Phi=Q\Psi$, with $Q$ a symmetric function of the electron positions. The product rule gives
\begin{equation}
H(Q\Psi)=Q\,H\Psi-\frac12\Psi\sum_i\nabla_i^2Q-\sum_i\nabla_iQ\cdot\nabla_i\Psi .
\end{equation}
The first term on the right equals $E_LQ\Psi$ and drops out of Eq.~\eqref{eq:zv}, which becomes
\begin{equation}
F_{\mathrm{ZV}}=F-\frac12\sum_i\nabla_i^2Q-\sum_i\nabla_iQ\cdot\nabla_i\ln|\Psi| .
\label{eq:zvQ}
\end{equation}
The singular part of $F$ is cancelled if $\frac12\sum_i\nabla_i^2Q=Z\sum_ix_i/r_i^3$. The function $x/r$ is a spherical harmonic of degree $l=1$ with no radial dependence, so the Laplacian multiplies it by $-l(l+1)/r^2$. With $\mathbf e_x$ the unit vector along $x$,
\begin{equation}
\nabla^2\frac xr=-\frac{2x}{r^3},
\qquad
\nabla\frac xr=\frac1r\left(\mathbf e_x-\frac{x\,\mathbf r}{r^2}\right).
\label{eq:xr}
\end{equation}
The condition is therefore met by
\begin{equation}
Q=-Z\sum_i\frac{x_i}{r_i},
\label{eq:Q}
\end{equation}
and from here on $Q$ denotes this function. It obeys $|Q|\le NZ$, and by Eq.~\eqref{eq:xr} the product $Q\Psi$ satisfies premise (iii). Substitution in Eq.~\eqref{eq:zvQ} leaves
\begin{equation}
F_{\mathrm{ZV}}=F_{\mathrm n}+Z\sum_i\nabla_i\!\left(\frac{x_i}{r_i}\right)\cdot\nabla_i\ln|\Psi| .
\label{eq:zvfinal}
\end{equation}
The gradient in Eq.~\eqref{eq:xr} is perpendicular to $\mathbf r$ and has the length $(1-x^2/r^2)^{1/2}/r\le1/r$. The derivative of $\Psi$ along $\mathbf r_i$ thus does not enter Eq.~\eqref{eq:zvfinal}. Away from the nodes of $\Psi$ the remaining term is of order $1/r_i$ at the nucleus, in place of the $1/r_i^2$ of the bare estimator.

To prove that the variance is finite, nodes included, we multiply by $\Psi$:
\begin{equation}
\left|\Psi\,(F_{\mathrm{ZV}}-F_{\mathrm n})\right|\le Z\sum_i\frac{|\nabla_i\Psi|}{r_i}.
\end{equation}
The gradients are bounded and decay exponentially, and $1/r_i^2$ is integrable. The right side is therefore square integrable, and $\sigma(F_{\mathrm{ZV}})$ is finite.

\subsection{Removal of the first-order bias}

By Eq.~\eqref{eq:zeromean}, $F_{\mathrm{ZV}}$ has the same bias \eqref{eq:barebias} as $F$. Returning to a general $\Phi$, we define
\begin{equation}
F_{\mathrm{ZVZB}}=F+\frac{(H-E_L)\Phi}{\Psi}+2(E_L-E)\frac{\Phi}{\Psi}.
\label{eq:zvzb}
\end{equation}
The new term vanishes when $\Psi=\Psi_0$, so the zero-variance property is retained. Its mean is $2\langle\Phi|H-E|\Psi\rangle$. Writing $H-E=(H-E_0)-(E-E_0)$ and using $(H-E_0)\Psi=(H-E_0)\delta$, we find
\begin{equation}
2\langle\Phi|H-E|\Psi\rangle
=2\langle\Phi_0|H-E_0|\delta\rangle+2\langle\eta|H-E_0|\delta\rangle-2(E-E_0)\langle\Phi|\Psi\rangle .
\end{equation}
The first term on the right is the negative of the first-order term in Eq.~\eqref{eq:barebias}; this cancellation fixes the factor 2 in Eq.~\eqref{eq:zvzb}. Adding the two equations and using Eq.~\eqref{eq:energy} gives
\begin{equation}
\begin{split}
\langle F_{\mathrm{ZVZB}}\rangle-F_0={}&\langle\delta|F-F_0|\delta\rangle+2\langle\eta|H-E_0|\delta\rangle\\
&-2\langle\Phi|\Psi\rangle\,\langle\delta|H-E_0|\delta\rangle .
\end{split}
\label{eq:bias}
\end{equation}
No term has been dropped. Each term contains either two factors $\delta$ or one $\delta$ and one $\eta$, so the bias is of second order in the two errors jointly. This is the zero-bias property.

The two errors play different parts in Eq.~\eqref{eq:bias}. For $\delta=0$ the bias vanishes whatever $\Phi$ is. If instead $\delta$ tends to zero while $\eta$ stays finite, the term $2\langle\eta|H-E_0|\delta\rangle$ remains linear in $\delta$: the correction has then replaced $-\Phi_0$ in the leading term of Eq.~\eqref{eq:barebias} by $\eta$. For a one-electron ion, $\Psi_0\propto e^{-Zr}$ gives $\Phi_0=-Z(x/r)\Psi_0=Q\Psi_0$, so that $\eta=Q\delta$ and the bias with $\Phi=Q\Psi$ is quadratic in $\delta$. For a molecule the choice \eqref{eq:Q} leaves $\eta=(Q\Psi_0-\Phi_0)+Q\delta$, whose first part does not depend on the trial function.

A second choice of $\Phi$ is available when $\Psi$ is given as a normalised, differentiable function of $\lambda$. Differentiating $E=\langle\Psi|H|\Psi\rangle$, and using $\langle\partial_\lambda\Psi|\Psi\rangle=0$ to insert $E$, gives
\begin{equation}
-\frac{dE}{d\lambda}=\langle F\rangle-2\langle\partial_\lambda\Psi|H-E|\Psi\rangle .
\label{eq:slope}
\end{equation}
The right side is the mean of Eq.~\eqref{eq:zvzb} for $\Phi=-\partial_\lambda\Psi$. With this auxiliary function, provided it satisfies premise (iii), the estimator returns minus the slope of the variational energy.

\subsection{Variance of the complete estimator}

Multiplying Eq.~\eqref{eq:zvzb} by $\Psi$ and collecting the multiples of $\Phi$ gives
\begin{equation}
\Psi\,(F_{\mathrm{ZVZB}}-F_0)=(F-F_0)\Psi+(H-E_0)\Phi+(E_L-E_0)\Phi-2(E-E_0)\Phi .
\end{equation}
In the first two terms the parts containing $\Psi_0$ and $\Phi_0$ cancel by Eq.~\eqref{eq:response}, and in the third $E_L-E_0=(H-E_0)\delta/\Psi$. Thus
\begin{equation}
\begin{split}
\Psi\,(F_{\mathrm{ZVZB}}-F_0)={}&(F-F_0)\delta+(H-E_0)\eta\\
&+\frac{\Phi}{\Psi}(H-E_0)\delta-2(E-E_0)\Phi .
\end{split}
\label{eq:pointwise}
\end{equation}
The integral of the square of the left side is the variance plus the squared bias. Every term on the right is at least of first order, so the variance is of second order whenever this integral converges.

Convergence depends on the behaviour of $\Phi$ at the nodes. Let $s$ be the distance from a nodal surface on which $\nabla\Psi$, $H\Psi$ and $\Phi$ are all nonzero. The third term of Eq.~\eqref{eq:pointwise} then grows as $1/s$, and the variance is infinite. The choice $\Phi=Q\Psi$ avoids this divergence because $\Phi/\Psi$ is bounded. Combining Eqs.~\eqref{eq:Q}, \eqref{eq:zvfinal} and \eqref{eq:zvzb} gives the Assaraf--Caffarel estimator
\begin{equation}
F_{\mathrm{ZVZB}}=F_{\mathrm n}+Z\sum_i\nabla_i\!\left(\frac{x_i}{r_i}\right)\cdot\nabla_i\ln|\Psi|
-2Z\,(E_L-E)\sum_i\frac{x_i}{r_i}.
\label{eq:final}
\end{equation}
Its bias is given by Eq.~\eqref{eq:bias}, and the mean of its last term is twice the covariance of $E_L$ and $Q$. The triangle inequality and $|Q|\le NZ$ give
\begin{equation}
\sigma(F_{\mathrm{ZVZB}})\le\sigma(F_{\mathrm{ZV}})+2NZ\,\sigma(E_L).
\label{eq:bound}
\end{equation}
By premise (ii), $H\Psi$ is $O(1/r)$ where two particles meet and hence square integrable. Both terms on the right of Eq.~\eqref{eq:bound} are therefore finite.

\subsection{Illustration: all-electron Li$_2$}

Take $N=6$ and two nuclei of charge $Z=3$, with $A$ at the origin and $B$ at $x=R=5.0$ bohr. A positive force on $A$ points towards $B$, and $F_{\mathrm n}=-Z^2/R^2=-0.360$ hartree/bohr. The Hamiltonian contains all Coulomb interactions. The trial function is a model: a closed-shell determinant of three orthonormal orbitals $\phi_k$ that span the Gaussians
\begin{equation}
g_a(\mathbf r)=\left(\frac{2\alpha_a}{\pi}\right)^{3/4}e^{-\alpha_a|\mathbf r-c_a\mathbf e_x|^2},
\qquad (c_1,c_2,c_3)=(0,R/2,R).
\end{equation}
The exponents are assumed parameters, $\alpha_1=\alpha_3=2.0$ bohr$^{-2}$ for the cores and $\alpha_2=0.07$ bohr$^{-2}$ for the bond, and the results below belong to this model function. With the overlap matrix $S_{ab}=\langle g_a|g_b\rangle$, the projector on the occupied orbitals is $P=\sum_{ab}|g_a\rangle(S^{-1})_{ab}\langle g_b|$.

For a determinant the means can be integrated without sampling. A sum of one-electron operators $o$ acting on $\Psi$ gives $2\sum_k\langle\phi_k|o|\phi_k\rangle\,\Psi$ plus six mutually orthogonal single excitations, in each of which one $\phi_k$ of one spin is replaced by $(1-P)o\phi_k$. Equation~\eqref{eq:zvfinal} involves the operator $w=Z\,\nabla(x/r)\cdot\nabla$, for which Eq.~\eqref{eq:xr} gives
\begin{equation}
w\,g_a=\frac{2Z\alpha_ac_a}{r}\left(1-\frac{x^2}{r^2}\right)g_a .
\end{equation}
The multiple of $\Psi$ determines the mean, and the squared norms of the excitations add up to the variance:
\begin{align}
\langle F\rangle&=F_{\mathrm n}+2Z\sum_k\langle\phi_k|x/r^3|\phi_k\rangle,\\
\langle F_{\mathrm{ZV}}\rangle&=F_{\mathrm n}+2\sum_k\langle\phi_k|w|\phi_k\rangle,\\
\sigma^2(F_{\mathrm{ZV}})&=2\sum_k\langle w\phi_k|1-P|w\phi_k\rangle .
\end{align}
Let $h$ be the kinetic energy plus the attraction to both nuclei, and $f=h+\sum_k(2J_k-K_k)$ the Fock operator, with $J_k$ and $K_k$ the Coulomb and exchange operators of $\phi_k$. By the Slater--Condon rules, $H$ couples $\Psi$ to a single excitation through $f$. With $q=-Zx/r$ this gives
\begin{align}
E&=\frac{Z^2}{R}+\sum_k\langle\phi_k|h+f|\phi_k\rangle,\\
2\langle(E_L-E)Q\rangle&=4\sum_k\langle\phi_k|q\,(1-P)f|\phi_k\rangle .
\end{align}
A product of two of the Gaussians is a Gaussian centred on the axis, and every integral reduces to a closed form or a one-dimensional quadrature.

The energy is $E=-12.248$ hartree. The density at the nucleus is $n(0)=2.90$ bohr$^{-3}$, so the second moment of the bare estimator diverges according to Eq.~\eqref{eq:diverge} with $C=109$ hartree$^2$/bohr. For comparison we also take $\Phi=-\partial_\lambda\Psi$, with the centres $c_a$ following the nuclei and the bond midpoint at fixed exponents. By Eq.~\eqref{eq:slope} the mean is then $dE/dR$, which we evaluate as a central difference with a step of 0.001 bohr. This $\Phi$ is smooth at the nucleus, so it leaves the $1/r^2$ singularity of $F$ uncancelled and the variance infinite. The results, in hartree/bohr, are as follows.

\begin{center}
\begin{tabular}{llrl}
\hline
Estimator & $\Phi$ & Mean & Standard deviation\\
\hline
$F$ & none & $0.2013$ & infinite\\
$F_{\mathrm{ZV}}$ & $Q\Psi$ & $0.2013$ & $0.297$\\
$F_{\mathrm{ZVZB}}$ & $Q\Psi$ & $-0.0550$ & finite, by Eq.~\eqref{eq:bound}\\
$F_{\mathrm{ZVZB}}$ & $-\partial_\lambda\Psi$ & $0.0029$ & infinite\\
\hline
\end{tabular}
\end{center}

The first two means agree, as Eq.~\eqref{eq:zeromean} requires, while the standard deviation falls from infinity to $0.297$ hartree/bohr. The term $2(E_L-E)Q$ then shifts the mean by $-0.2563$ hartree/bohr. The mean minus the variational slope $dE/dR$ is $0.1984$ hartree/bohr without this term and $-0.0579$ hartree/bohr with it. For $\Psi=\Psi_0$ all four means would equal $F_0$, so their spread is due to the error $\delta$ of the model determinant, which enters the first two through Eq.~\eqref{eq:barebias} and the last two through Eq.~\eqref{eq:bias}.